# Why Bulk Form Factors Cannot Define a Silicon Film Calculation: verification in Python

```python
"""
Result under test: bulk form factors do not define a film calculation.
Smooth atomic potentials v(q) that agree at every active bulk reciprocal
vector give the same bulk bands but different levels for a (001) film.

Symbols: a = cubic lattice constant; x = |q|^2 in units of (2 pi/a)^2;
v(x) = atomic potential transform divided by the volume per atom, in Ry;
layers = atomic layers in the film, one atom each in the 1x1 surface cell;
cell = supercell height in units of a (4*cell layers would fill it).
Energies of the film are relative to the vacuum level. The film is bare,
unreconstructed and not self-consistent. Parameters are rough, silicon-like.
"""
import numpy as np
from scipy.linalg import eigh
from scipy import constants as sc

RY = sc.value("Rydberg constant times hc in eV")
BOHR = sc.value("Bohr radius")
A_NM = 0.543
UNIT = (2*np.pi*BOHR/(A_NM*1e-9))**2       # kinetic energy unit in Ry
FORM = {3: -0.21, 8: 0.04, 11: 0.08}       # bulk form factors in Ry
ECUT = 7.0                                # plane-wave cutoff in Ry


def make_potential(v_zero, ripple=0.0):
    """Smooth v(x) through the bulk data; ripple is zero at active shells."""
    def cut(x):
        return np.clip(1 - np.asarray(x, float)/16, 0, None)**3

    def shape(x):
        return x*(x-3)*(x-8)*(x-11)*cut(x)
    nodes = np.array([0, *FORM], float)
    values = np.array([v_zero, *FORM.values()])
    poly = np.polyfit(nodes, values/cut(nodes), 3)
    size = np.max(np.abs(shape(np.linspace(0, 16, 4001))))
    return lambda x: np.polyval(poly, x)*cut(x) + ripple*shape(x)/size


def bulk_levels(kz, ecut=ECUT, strength=1.0):
    """Bulk levels (eV), zero mean potential, from the shell table only."""
    r = np.arange(-9, 10)
    G = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
    parity = G % 2
    G = G[(parity[:, 0] == parity[:, 1]) & (parity[:, 1] == parity[:, 2])]
    kinetic = UNIT*((G + np.array([0, 0, kz]))**2).sum(1)
    G, kinetic = G[kinetic < ecut], kinetic[kinetic < ecut]
    d = G[:, None, :] - G[None, :, :]
    shell = (d**2).sum(-1)
    H = np.zeros(shell.shape)
    for s, value in FORM.items():
        H[shell == s] = value
    H *= strength*np.cos(np.pi*d.sum(-1)/4)
    H[np.diag_indices(len(G))] += kinetic
    return RY*np.linalg.eigvalsh(H)


def structure_table(layers, cell, nx, nm):
    """x and structure factor on a table of supercell vectors."""
    X, Y, M = np.meshgrid(np.arange(-nx, nx+1), np.arange(-nx, nx+1),
                          np.arange(-nm, nm+1), indexing="ij")
    j = np.arange(layers)
    tau = np.array([j/4, (j % 2)/4, j/4])
    tau = tau - tau.mean(axis=1, keepdims=True)   # inversion centre
    S = np.zeros(X.shape)
    for tx, ty, tz in tau.T:
        S += np.cos(2*np.pi*(X*tx + Y*ty + M*tz/cell))
    S[(X - Y) % 2 != 0] = 0.0                     # not in the surface lattice
    return X, Y, M, X**2 + Y**2 + (M/cell)**2, S/(4*cell)


def film_levels(layers, cell, v, ecut=ECUT, bulk_vectors_only=False):
    """Lowest film levels (eV) and their weight in the middle half."""
    kmax = np.sqrt(ecut/UNIT)
    n, mm = int(kmax), int(kmax*cell)
    X, Y, M = [t.ravel() for t in np.meshgrid(
        np.arange(-n, n+1), np.arange(-n, n+1), np.arange(-mm, mm+1),
        indexing="ij")]
    kinetic = UNIT*(X**2 + Y**2 + (M/cell)**2)
    keep = ((X - Y) % 2 == 0) & (kinetic < ecut)
    X, Y, M, kinetic = X[keep], Y[keep], M[keep], kinetic[keep]
    TX, TY, TM, x, S = structure_table(layers, cell, 2*n, 2*mm)
    table = v(x)*S
    if bulk_vectors_only:
        is_bulk = (TM % cell == 0) & ((TX - TY) % 2 == 0) \
            & ((TX - TM//cell) % 2 == 0)
        table = np.where(is_bulk, table, 0.0)
    dx, dy, dm = [t[:, None] - t[None, :] for t in (X, Y, M)]
    H = table[dx + 2*n, dy + 2*n, dm + 2*mm]
    H[np.diag_indices(len(X))] += kinetic
    top = min(2*layers + 16, len(X)) - 1
    e, c = eigh(H, subset_by_index=[0, top])
    width = layers/8                              # middle half, units of a
    window = np.where((dx == 0) & (dy == 0),
                      width/cell*np.sinc(dm*width/cell), 0.0)
    return RY*e, np.einsum("ij,ij->j", c, window @ c)


def potential_profile(layers, cell, v, z):
    """In-plane Fourier components of the film potential at heights z/a."""
    _, _, _, x, S = structure_table(layers, cell, 4, 4*cell)
    m = np.arange(-4*cell, 4*cell+1)
    return (v(x)*S) @ np.exp(2j*np.pi*np.outer(m, z)/cell)


V0_A, V0_C, RIPPLE = -1.1, -1.2, 0.1
vA = make_potential(V0_A)
vB = make_potential(V0_A, RIPPLE)
vC = make_potential(V0_C)
LAYERS, CELL = 16, 7

# Filled supercell against the independent bulk solver
folded = np.sort(np.concatenate([bulk_levels(k) for k in (-1, -.5, 0, .5)]))
fill_error = 0.0
for v, v0 in ((vA, V0_A), (vB, V0_A), (vC, V0_C)):
    e, _ = film_levels(8, 2, v)
    fill_error = max(fill_error, np.max(np.abs(e - RY*v0 - folded[:len(e)])))
assert fill_error < 1e-7

# Keeping only bulk vectors gives a weakened crystal that fills the vacuum
fraction = 8/12
naive, _ = film_levels(8, 3, vA, bulk_vectors_only=True)
weak = np.sort(np.concatenate(
    [bulk_levels(m/3, strength=fraction) for m in range(-3, 3)]))
naive_error = np.max(np.abs(naive - fraction*RY*V0_A - weak[:len(naive)]))
assert naive_error < 1e-7

# Number of different |q| at which v is needed
counts = {}
for label, layers, cell in (("filled", 28, 7), ("film", 16, 7),
                            ("film2", 16, 14), ("film4", 16, 28)):
    _, _, _, x, S = structure_table(layers, cell, 4, 4*cell)
    used = (np.abs(S) > 1e-9) & (x > 1e-9) & (x < 16 - 1e-9)
    counts[label] = len(np.unique(np.round(x[used], 8)))
assert counts["filled"] == len(FORM)
assert counts["film4"] > counts["film2"] > counts["film"] > len(FORM)

# Mean potential in the film and in the vacuum, over one layer spacing
offset = (np.arange(200) + 0.5)/800 - 0.125
means = {}
for name, v, v0 in (("A", vA, V0_A), ("B", vB, V0_A), ("C", vC, V0_C)):
    inside = RY*potential_profile(LAYERS, CELL, v, offset)[4, 4].real.mean()
    outside = RY*potential_profile(
        LAYERS, CELL, v, CELL/2 + offset)[4, 4].real.mean()
    means[name] = (inside, outside)
    assert abs(inside - RY*v0) < 0.05 and abs(outside) < 0.05

# The difference B - A lives at the surfaces
z = np.linspace(-CELL/2, CELL/2, 701)
delta = potential_profile(LAYERS, CELL, lambda x: vB(x) - vA(x), z)
rms = RY*np.sqrt((np.abs(delta)**2).sum(axis=(0, 1)))
rms_middle, rms_peak = rms[np.abs(z) < 0.5].max(), rms.max()
z_peak = abs(z[np.argmax(rms)])*A_NM
assert rms_middle < 0.1*rms_peak

# Bulk edges that project on zero in-plane wavevector
ev = bulk_levels(0.0)[3]
ec = min(bulk_levels(k)[4] for k in np.linspace(0, 1, 51))
assert 0.4 < ec - ev < 1.6
ks = np.linspace(0.6, 1.0, 41)
band = np.array([bulk_levels(k, 12.0)[4] for k in ks])
k_min = ks[np.argmin(band)]
near = np.abs(ks - k_min) < 0.085
curve = np.polyfit(ks[near] - k_min, band[near], 2)[0]
mass = UNIT*RY/curve
assert mass > 0


def edges(result, v0):
    """First levels outside the bulk gap, their weights, and gap levels."""
    e, w = result
    lo, hi = ev + RY*v0, ec + RY*v0
    h, c = np.where(e < lo)[0][-1], np.where(e > hi)[0][0]
    return e[c] - hi, lo - e[h], w[c], w[h], c - h - 1, e[c]


film = {"A": film_levels(LAYERS, CELL, vA), "B": film_levels(LAYERS, CELL, vB),
        "C": film_levels(LAYERS, CELL, vC)}
info = {n: edges(film[n], v0)
        for n, v0 in (("A", V0_A), ("B", V0_A), ("C", V0_C))}
occ = 2*LAYERS
diff = film["B"][0][:occ] - film["A"][0][:occ]
spread = np.max(np.abs(diff))
assert spread > 0.01 and spread > 1e4*fill_error
bottom_shift = film["C"][0][0] - film["A"][0][0]
assert 0.8 < bottom_shift/(RY*(V0_C - V0_A)) < 1.1

thinA, thinB = film_levels(8, 5, vA), film_levels(8, 5, vB)
thin = {"A": edges(thinA, V0_A), "B": edges(thinB, V0_A)}
thin_spread = np.max(np.abs(thinB[0][:16] - thinA[0][:16]))

# Numerical and physical effects left out of the comparison
wide = film_levels(LAYERS, CELL + 2, vA)[0][:occ]
vacuum_change = np.max(np.abs(wide - film["A"][0][:occ]))
assert vacuum_change < spread/2
fineA = film_levels(LAYERS, CELL, vA, 9.0)[0][:occ]
fineB = film_levels(LAYERS, CELL, vB, 9.0)[0][:occ]
cutoff_change = np.max(np.abs(fineA - film["A"][0][:occ]))
diff_change = np.max(np.abs(fineB - fineA - diff))
assert diff_change < 0.2*spread
width_m = LAYERS*A_NM*1e-9/4
hard_wall = (sc.hbar*np.pi/width_m)**2/(2*mass*sc.m_e)/sc.e
area = (A_NM*1e-9)**2/2
dipole = 0.1*sc.e*0.1e-9/(sc.epsilon_0*area)
kt = sc.k*300/sc.e
SPIN_ORBIT = 0.04                                 # rough input, eV
decay = sc.hbar/(2*np.sqrt(2*sc.m_e*sc.e*abs(info["A"][5])))*1e9

print(f"lattice constant (rough input): {A_NM} nm")
print("form factors at 3, 8, 11 (rough input):", *FORM.values(), "Ry")
print(f"film: {LAYERS} layers, {width_m*1e9:.3f} nm; cell {CELL*A_NM:.3f} nm")
print(f"plane-wave cutoff: {ECUT} Ry")
for x in (0.0, 1.0, 2.0, 3.0, 5.0, 8.0, 11.0):
    print(f"v at x={x:g}, A B C: {vA(x):.4f} {vB(x):.4f} {vC(x):.4f} Ry")
print(f"filled cell minus bulk, largest: {fill_error:.1e} eV")
print(f"bulk-vectors-only minus weak crystal: {naive_error:.1e} eV")
print(f"filled fraction in that test: {fraction:.4f}")
print(f"distinct nonzero |q|, filled cell: {counts['filled']}")
print("distinct nonzero |q|, film in 7a, 14a, 28a:",
      counts["film"], counts["film2"], counts["film4"])
for n in "ABC":
    print(f"{n} mean potential, film and vacuum: "
          f"{means[n][0]:.3f} {means[n][1]:.3f} eV")
print(f"B-A potential rms, surface peak: {rms_peak:.3f} eV")
print(f"distance of that peak from film centre: {z_peak:.3f} nm")
print(f"B-A potential rms, largest near centre: {rms_middle:.4f} eV")
print(f"bulk gap of the model: {ec-ev:.3f} eV")
print(f"bulk valley position: {k_min:.2f} (2 pi/a)")
print(f"bulk longitudinal mass: {mass:.3f} m_e")
for n, v0 in (("A", V0_A), ("B", V0_A), ("C", V0_C)):
    d = info[n]
    print(f"{n} bulk valence edge from vacuum: {ev+RY*v0:.3f} eV")
    print(f"{n} first level above conduction edge: {d[0]*1e3:.1f} meV")
    print(f"{n} first level below valence edge: {d[1]*1e3:.1f} meV")
    print(f"{n} middle-half weights, upper lower: {d[2]:.3f} {d[3]:.3f}")
    print(f"{n} levels inside the bulk gap: {d[4]}")
print(f"B-A largest shift, lowest {occ} levels: {spread:.3f} eV")
print(f"C-A shift of lowest film level: {bottom_shift:.3f} eV")
print(f"C-A change of v(0): {RY*(V0_C-V0_A):.3f} eV")
print(f"8 layers, B-A largest shift, lowest 16: {thin_spread:.3f} eV")
print(f"8 layers, first level above edge, A B: "
      f"{thin['A'][0]*1e3:.1f} {thin['B'][0]*1e3:.1f} meV")
print(f"hard-wall effective-mass energy, 16 layers: {hard_wall*1e3:.1f} meV")
print(f"level change, vacuum wider by 2a: {vacuum_change*1e3:.2f} meV")
print(f"level change, cutoff 9 Ry: {cutoff_change*1e3:.1f} meV")
print(f"change of B-A shifts, cutoff 9 Ry: {diff_change*1e3:.2f} meV")
print(f"dipole step, 0.1 e moved 0.1 nm per atom: {dipole:.3f} eV")
print(f"bulk valence-top rise, spin-orbit {SPIN_ORBIT} eV (rough): "
      f"{SPIN_ORBIT/3*1e3:.1f} meV")
print(f"thermal energy at 300 K: {kt*1e3:.1f} meV")
print(f"density decay length in vacuum, A upper level: {decay:.4f} nm")
print("all good")
```

Output:

```
lattice constant (rough input): 0.543 nm
form factors at 3, 8, 11 (rough input): -0.21 0.04 0.08 Ry
film: 16 layers, 2.172 nm; cell 3.801 nm
plane-wave cutoff: 7.0 Ry
v at x=0, A B C: -1.1000 -1.1000 -1.2000 Ry
v at x=1, A B C: -0.5982 -0.6981 -0.6419 Ry
v at x=2, A B C: -0.3391 -0.4018 -0.3528 Ry
v at x=3, A B C: -0.2100 -0.2100 -0.2100 Ry
v at x=5, A B C: -0.0915 -0.0408 -0.0871 Ry
v at x=8, A B C: 0.0400 0.0400 0.0400 Ry
v at x=11, A B C: 0.0800 0.0800 0.0800 Ry
filled cell minus bulk, largest: 1.5e-13 eV
bulk-vectors-only minus weak crystal: 1.8e-13 eV
filled fraction in that test: 0.6667
distinct nonzero |q|, filled cell: 3
distinct nonzero |q|, film in 7a, 14a, 28a: 103 199 386
A mean potential, film and vacuum: -14.966 -0.002 eV
B mean potential, film and vacuum: -14.965 -0.004 eV
C mean potential, film and vacuum: -16.326 -0.002 eV
B-A potential rms, surface peak: 1.380 eV
distance of that peak from film centre: 1.086 nm
B-A potential rms, largest near centre: 0.0073 eV
bulk gap of the model: 0.727 eV
bulk valley position: 0.85 (2 pi/a)
bulk longitudinal mass: 0.873 m_e
A bulk valence edge from vacuum: -4.378 eV
A first level above conduction edge: 88.3 meV
A first level below valence edge: 117.7 meV
A middle-half weights, upper lower: 0.785 0.160
A levels inside the bulk gap: 1
B bulk valence edge from vacuum: -4.378 eV
B first level above conduction edge: 59.7 meV
B first level below valence edge: 71.9 meV
B middle-half weights, upper lower: 0.669 0.574
B levels inside the bulk gap: 0
C bulk valence edge from vacuum: -5.738 eV
C first level above conduction edge: 93.8 meV
C first level below valence edge: 46.1 meV
C middle-half weights, upper lower: 0.810 0.148
C levels inside the bulk gap: 1
B-A largest shift, lowest 32 levels: 0.161 eV
C-A shift of lowest film level: -1.360 eV
C-A change of v(0): -1.361 eV
8 layers, B-A largest shift, lowest 16: 0.308 eV
8 layers, first level above edge, A B: 165.8 283.2 meV
hard-wall effective-mass energy, 16 layers: 91.3 meV
level change, vacuum wider by 2a: 6.83 meV
level change, cutoff 9 Ry: 105.1 meV
change of B-A shifts, cutoff 9 Ry: 20.60 meV
dipole step, 0.1 e moved 0.1 nm per atom: 1.227 eV
bulk valence-top rise, spin-orbit 0.04 eV (rough): 13.3 meV
thermal energy at 300 K: 25.9 meV
density decay length in vacuum, A upper level: 0.0517 nm
all good
```
